# Equilibrium Nitrogen Ratio on Hexagonal and Quasicubic Carbon Sites in 4H-SiC

## Definitions and conventions

Nitrogen in SiC is taken to replace carbon and to act as a single donor. In 4H-SiC the carbon sites are of two kinds, hexagonal ($h$) and quasicubic ($k$). Let $M_s$ be the number of carbon sites of kind $s$, $N_s$ the number of nitrogen atoms on them, and $x_s=N_s/M_s$. The quantity sought is

$$R=\frac{N_h}{N_k}. \tag{1}$$

Both charge states of the donor are counted in $N_s$. In the numerical work $N_s$ also denotes a concentration, which leaves the ratio unchanged. Energies are in eV, $k$ in the product $kT$ is Boltzmann's constant, and $k$ as a subscript names the quasicubic site.

The formation free energy of one ionized donor on one given site is

$$F_s^+=G_s^+-G_0+\mu_{\rm C}-\mu_{\rm N}+E_F. \tag{2}$$

Here $G_s^+$ and $G_0$ are the free energies of the crystal with and without the donor. The removed carbon atom goes to a reservoir with chemical potential $\mu_{\rm C}$, the nitrogen atom comes from one with $\mu_{\rm N}$, and the donor's electron goes to the Fermi level $E_F$. Vibrations are included in $F_s^+$, but the entropy of choosing among sites is not; it is counted separately below. The difference

$$\Delta F=F_h^+-F_k^+=G_h^+-G_k^+ \tag{3}$$

contains no reservoir term, since these are the same for both sites. A positive $\Delta F$ favours the quasicubic site.

Three assumptions are made: the donors do not interact, all sites of one kind are equivalent, and nitrogen can exchange sites until equilibrium is reached at temperature $T$.

## Counting the sites

Let $d$ be the Si–C bond length in an ideal lattice. In each double layer, carbon lies a distance $d$ above silicon along the $c$ axis, and successive double layers are $4d/3$ apart. The silicon two layers up is therefore higher than the carbon by

$$2\cdot\frac{4d}{3}-d=\frac{5d}{3}. \tag{4}$$

It lies straight above the carbon if the two layers carry the same stacking letter.

A carbon atom is hexagonal if the double layers directly above and below its own carry the same letter, and quasicubic if they carry different letters. An extra silicon at $5d/3$ above a carbon therefore shows that the carbon in the layer between the two is hexagonal. It does not show this for the carbon from which the distance is measured. Since each hexagonal layer gives one such pair per cell, counting the pairs counts the hexagonal carbon atoms.

For the repeated sequence ABCB, compare each letter with the one two places later. The pairs are A–C, B–B, C–A and B–B. The two equal pairs enclose the layers C and A, so two carbon atoms per cell are hexagonal, and the two in the B layers are quasicubic:

$$M_h=M_k\qquad\text{(4H)}. \tag{5}$$

For 6H, with the sequence ABCACB, the same count gives two hexagonal and four quasicubic sites. Equal site numbers are thus a property of the polytype. A search for the extra silicon among explicit atomic positions gives the same counts for both.

## Ionized donors in a closed crystal

Suppose first that every donor is ionized and that $N=N_h+N_k$ is fixed. Moving a donor between sites does not change the number of free electrons. The part of the free energy that depends on the distribution is

$$\mathcal F=N_hF_h^++N_kF_k^+-kT\left[\ln\binom{M_h}{N_h}+\ln\binom{M_k}{N_k}\right]. \tag{6}$$

The binomials count the ways to place the donors, with at most one on each site. For large numbers, Stirling's formula gives

$$\ln\binom{M}{N}\simeq M\ln M-N\ln N-(M-N)\ln(M-N), \tag{7}$$

and hence

$$\frac{\partial}{\partial N}\ln\binom MN=-\ln N-1+\ln(M-N)+1=\ln\frac{M-N}{N}. \tag{8}$$

Because $N$ is fixed, $dN_k=-dN_h$. Setting $d\mathcal F/dN_h=0$ gives

$$\Delta F-kT\left[\ln\frac{M_h-N_h}{N_h}-\ln\frac{M_k-N_k}{N_k}\right]=0. \tag{9}$$

Divide by $kT$, write $(M_s-N_s)/N_s=(1-x_s)/x_s$, and exponentiate:

$$\frac{x_h/(1-x_h)}{x_k/(1-x_k)}=e^{-\Delta F/kT}. \tag{10}$$

The second derivative of $\mathcal F$ is $kT\sum_s[1/N_s+1/(M_s-N_s)]>0$, so this is a minimum. Solving (10) for $N_h/N_k$ gives

$$R=\frac{M_h}{M_k}\,e^{-\Delta F/kT}\,\frac{1-x_h}{1-x_k}. \tag{11}$$

For dilute nitrogen, $x_s\ll1$, the last factor tends to one. With (5), the ratio in 4H becomes

$$R_+=e^{-\Delta F/kT}. \tag{12}$$

In the opposite limit, formally, all sites fill and $R\to M_h/M_k$ whatever $\Delta F$ is: once the favoured sites are full, further atoms must take the others.

Both regimes can be checked by summing over every distribution of donors, without Stirling's formula. Take 20000 sites of each kind and the value $\Delta F/kT$ of the example below, for which $R_+=0.7553$. With 20 donors the exact sum gives 0.7554. With 16000 donors it gives 0.8450, the value that (10) also gives, while (12) no longer holds. The second case tests the counting of sites and does not represent an attainable nitrogen content.

## Including neutral donors

A donor may also hold its electron. Let $E_c$ be the conduction-band edge and $I_s$ the ionization energy, so that bringing an electron from the band edge to the donor lowers the free energy by $I_s$:

$$G_s^0=G_s^++E_c-I_s. \tag{13}$$

The neutral donor has given no electron to the Fermi reservoir. Its formation free energy, for one of its $g$ degenerate states, is therefore

$$F_s^0=G_s^0-G_0+\mu_{\rm C}-\mu_{\rm N}=F_s^++E_c-I_s-E_F, \tag{14}$$

where (2) was used to eliminate $G_s^+$. The lowest donor level has $g=2$ from spin.

Relative to a site occupied by carbon, a site occupied by nitrogen has the total statistical weight

$$w_s=e^{-F_s^+/kT}+g\,e^{-F_s^0/kT}=e^{-F_s^+/kT}(1+a_s), \tag{15}$$

$$a_s=g\exp\!\left(\frac{E_F-E_c+I_s}{kT}\right). \tag{16}$$

Thus $a_s$ is the number of neutral donors per ionized donor on sites of kind $s$. Independent sites have $x_s=w_s/(1+w_s)$, or $x_s/(1-x_s)=w_s$. Dividing this relation for $h$ by that for $k$ removes $\mu_{\rm N}$, so it does not matter whether $\mu_{\rm N}$ is set from outside or adjusts to a fixed nitrogen content. In the dilute limit $x_s\simeq w_s$, and

$$\boxed{R=\frac{M_h}{M_k}\,e^{-\Delta F/kT}\,\frac{1+a_h}{1+a_k}} \tag{17}$$

For $a_s\ll1$ this returns to (12) in 4H. For $a_s\gg1$ the last factor becomes $a_h/a_k=e^{(I_h-I_k)/kT}$, and the exponent then contains

$$\Delta F^0=F_h^0-F_k^0=\Delta F+I_k-I_h. \tag{18}$$

If a single exponential is used for $R$, its free-energy difference must therefore belong to the charge state that dominates while the atoms exchange sites. Equation (17) covers both limits and always takes the ionized difference $\Delta F$. A difference obtained for neutral donors is converted by subtracting $I_k-I_h$ before it is used in (12) or (17).

## Vibrations and the temperature slope

The difference $\Delta F$ depends on temperature. As a simple model, give the donor three local modes of equal frequency $\omega_s$, independent of temperature, and let all other modes be the same for both sites. One oscillator has the partition function

$$Z=\sum_{n=0}^{\infty}e^{-(n+1/2)\hbar\omega/kT}=\frac{e^{-\hbar\omega/2kT}}{1-e^{-\hbar\omega/kT}}=\frac{1}{2\sinh(\hbar\omega/2kT)}. \tag{19}$$

Its free energy is $-kT\ln Z$. With a static energy difference $\Delta E$, three modes per site give

$$\Delta F=\Delta E+3kT\ln\frac{\sinh(\hbar\omega_h/2kT)}{\sinh(\hbar\omega_k/2kT)}. \tag{20}$$

At high temperature, $\sinh y\simeq y$, and therefore

$$\Delta F\simeq\Delta E+3kT\ln\frac{\omega_h}{\omega_k},\qquad R_+\simeq\left(\frac{\omega_k}{\omega_h}\right)^3e^{-\Delta E/kT}. \tag{21}$$

The site with the softer modes gains weight because its energy levels lie closer together. At low temperature, $\sinh y\simeq e^y/2$, and only the zero-point energy remains: $\Delta F\to\Delta E+\tfrac32\hbar(\omega_h-\omega_k)$.

The temperature slope follows from $\beta=1/kT$. Since $\beta F=-\ln Z$ and $-\partial\ln Z/\partial\beta$ is the mean energy $U$,

$$\frac{d\ln R_+}{d\beta}=-\frac{d(\beta\,\Delta F)}{d\beta}=-\Delta U. \tag{22}$$

A plot of $\ln R_+$ against $1/kT$ thus yields the internal-energy difference. The free-energy difference is $\Delta F=\Delta U-T\Delta S$, and the entropy part appears in the intercept. If neutral donors matter, the last factor in (17) adds its own temperature dependence.

## The Fermi level during growth

To find $a_s$ one needs $E_F$ at the temperature of site exchange. Charge neutrality reads

$$n=p+\frac{N_h}{1+a_h}+\frac{N_k}{1+a_k}, \tag{23}$$

with $n$ and $p$ the electron and hole concentrations. For a non-degenerate band, $n=N_c\,e^{(E_F-E_c)/kT}$, where

$$N_c=2\nu\left(\frac{m\,kT}{2\pi\hbar^2}\right)^{3/2} \tag{24}$$

for $\nu$ valleys of density-of-states mass $m$ each. Substitution in (16) gives

$$a_s=g\,\frac{n}{N_c}\,e^{I_s/kT}\simeq g\,\frac{N}{N_c}\,e^{I_s/kT}. \tag{25}$$

The last form requires $n\simeq N$: most donors are ionized and the doping is well above the intrinsic carrier concentration at growth.

## Example: an epitaxial buffer layer

Consider a 4H-SiC layer with $N=10^{18}\ \mathrm{cm^{-3}}$ at $T=1900$ K, where $kT=0.1637$ eV. Rough typical values are $I_h=0.05$ eV, $I_k=0.10$ eV, three valleys of mass $0.37\,m_e$, a hole mass of $1.0\,m_e$ and a hot band gap of 2.5 eV. The values $\Delta E=0.060$ eV, $\hbar\omega_h=0.070$ eV and $\hbar\omega_k=0.072$ eV are chosen for illustration. Even the sign of $\Delta E$ is an input, so the example does not establish which site nitrogen prefers in the real crystal.

The vibrational term in (20) is $-0.01405$ eV; its high-temperature form in (21) gives $-0.01384$ eV. Hence

$$\Delta F=0.060-0.014=0.046\ \mathrm{eV},\qquad R_+=e^{-0.046/0.1637}=0.755. \tag{26}$$

The internal-energy difference is $\Delta U=0.0596$ eV, and numerical differentiation of $\ln R_+$ gives a slope of $-0.0596$ eV, as (22) requires.

For the neutral donors, (24) gives $N_c=2.70\times10^{20}\ \mathrm{cm^{-3}}$, and the estimate (25) gives $a_h=0.0101$ and $a_k=0.0136$. Solving (23) gives 0.0102 and 0.0138. The small increase arises because holes, at $2.5\times10^{16}\ \mathrm{cm^{-3}}$, raise $n$ slightly above $N$. Then

$$R=0.7553\times\frac{1.0102}{1.0138}=0.753. \tag{27}$$

With $N_h=NR/(1+R)$, the concentrations are $N_h=4.3\times10^{17}$ and $N_k=5.7\times10^{17}\ \mathrm{cm^{-3}}$, so 43 % of the nitrogen is on hexagonal sites. Using the neutral difference $\Delta F^0=0.046+0.05=0.096$ eV in (12) would instead give 0.56, about 26 % below $R_+$.

## Which temperature counts

With the same model parameters, $R_+$ is 0.69 for exchange at 1500 K, 0.76 at 1900 K and 0.82 at 2500 K. At 300 K the formula gives 0.11, but this is not the ratio to expect in the cooled layer. Many donors are then neutral, so (12) no longer applies, and nitrogen would have to remain mobile for any new equilibrium to be reached.

An order-of-magnitude criterion follows from a hop rate $\nu_0e^{-E_b/kT}$, with attempt rate $\nu_0$ and effective barrier $E_b$. At least one hop is expected within a time $t$ if

$$\nu_0t\,e^{-E_b/kT}\gtrsim1\quad\Longrightarrow\quad E_b\lesssim kT\ln(\nu_0t). \tag{28}$$

For $\nu_0=10^{13}\ \mathrm{s^{-1}}$ and $t=1$ h, the limit is 6.2 eV at 1900 K and 1.0 eV at 300 K. If another defect must assist the hop, the energy to form that defect counts in $E_b$. For a barrier between the two limits, the site populations can relax during an hour at growth temperature, only partly so close to the upper limit, and are frozen on that time scale at room temperature. They do not necessarily keep their growth values. The limit in (28) is proportional to $T$, so a barrier well below 6.2 eV lets nitrogen go on changing sites during cooling. The ratio then freezes at a lower temperature, roughly $T_f\approx E_b/[k\ln(\nu_0t)]$ with $t$ the time spent near $T_f$, and (17) must be evaluated there. Only a barrier near the upper limit, or cooling too fast for further hops, preserves the ratio reached at growth. Below $T_f$ electrons still redistribute, so the charge states change while $N_h$ and $N_k$ do not.

## Size of the neglected effects

Each effect below is changed alone, with $\Delta F$ held fixed unless stated.

- **Neutral donors.** They lower $R$ by 0.4 % relative to $R_+$ for $g=2$. If the six spin and valley states of the donor are treated as degenerate, $g=6$ and the reduction is 1.0 %. At $10^{19}\ \mathrm{cm^{-3}}$ the two figures are 2.9 % and 6.4 %, with unchanged ionization energies; screening of the donor binding is left out. Higher conduction bands and the donor states belonging to them are also left out. Electrons in those bands would make the correction smaller. The additional donor states would make it larger only if they too are bound more deeply on $k$ than on $h$ sites; bound equally on both, or more deeply on $h$, they make it smaller.
- **Site exclusion.** Each kind of site has a density of $2.4\times10^{22}\ \mathrm{cm^{-3}}$, and the last factor in (11) changes $R$ by about $6\times10^{-4}$ %.
- **Donor repulsion.** At a distance of 6.2 nm, the radius of a sphere that contains one donor on average, and with relative permittivity 10, the unscreened Coulomb energy is 23 meV. It is nearly the same for neighbouring $h$ and $k$ sites: a shift by one layer, 0.252 nm, changes it by 0.9 meV. This would alter $R$ by 0.6 % if it always favoured the same kind of site; for randomly placed donors the shifts largely cancel.
- **Error in $\Delta F$.** A value 0.03 eV too high makes the calculated $R$ 17 % too low. Among the effects listed here, this is the largest.

## Relation to real layers

The temperature and doping are roughly those of buffer layers grown by chemical vapour deposition. Bulk crystals are grown hotter, and conducting substrates are often doped nearer $10^{19}\ \mathrm{cm^{-3}}$, where the neutral-donor correction is no longer negligible at the per cent level. The assumption most open to doubt is site equilibrium, because nitrogen diffuses very slowly in SiC. If atoms are buried before they can exchange sites in the bulk, the bulk values in (17) do not determine the ratio. A relation of the same form applies if the surface sites reach equilibrium before burial, with $M_s$, $\Delta F$, $I_s$ and $E_F-E_c$ taken for those sites. If incorporation is instead random, with equal probability per site, $R=M_h/M_k=1$, which is 33 % above the 0.753 of the example. A measured ratio can therefore be converted into a bulk free-energy difference through (17) only when bulk exchange has been established and its freezing temperature is known. The numerical output lists the values used here.

## Computed results

```
Carbon sites per 4H cell, h and k: 2, 2
Carbon sites per 6H cell, h and k: 2, 4
Growth temperature: 1900 K; kT = 0.1637 eV
Total nitrogen: 1.0e+18 cm^-3
Static energy difference, h minus k: 0.060 eV
Local-mode quanta, h and k: 0.070, 0.072 eV
Ionization energies, h and k: 0.05, 0.10 eV
Vibrational part of dF: -0.01405 eV
Its high-temperature form: -0.01384 eV
Free-energy difference dF: 0.04595 eV
Internal-energy difference dU: 0.05957 eV
Slope d ln R/d(1/kT), finite difference: -0.05957 eV
Ratio exp(-dF/kT), all donors ionized: 0.7553
Exact closed crystal, 20 N on 2 x 20000 sites: 0.7554
Exact closed crystal, 16000 N on same sites: 0.8450
Site-exclusion law for 16000 N: 0.8450
Electron mass per valley: 0.37 m_e; valleys: 3
Hole mass: 1.0 m_e; hot band gap: 2.5 eV
Effective conduction-band density N_c: 2.701e+20 cm^-3
Fermi level relative to band edge: -0.9144 eV
Electrons and holes: 1.013e+18, 2.489e+16 cm^-3
Neutral weights a_h, a_k (g = 2): 0.01019, 0.01383
Estimated a_h, a_k: 0.01005, 0.01364
Ratio R with neutral donors: 0.7526
N_h and N_k: 4.294e+17, 5.706e+17 cm^-3
Fraction on h sites: 42.94 %
Exchange at 300 K: dF = 0.05659 eV, ionized ratio = 0.1120
Exchange at 1500 K: dF = 0.04880 eV, ionized ratio = 0.6855
Exchange at 1900 K: dF = 0.04595 eV, ionized ratio = 0.7553
Exchange at 2500 K: dF = 0.04163 eV, ionized ratio = 0.8243
Neutral-donor change of R, N = 1e+18 cm^-3, g = 2: -0.36 %
Neutral-donor change of R, N = 1e+18 cm^-3, g = 6: -1.03 %
Neutral-donor change of R, N = 1e+19 cm^-3, g = 2: -2.91 %
Neutral-donor change of R, N = 1e+19 cm^-3, g = 6: -6.41 %
Lattice constants a, c: 0.308, 1.008 nm
Density of each kind of carbon site: 2.415e+22 cm^-3
Site-exclusion change of R: 5.8e-04 %
Donor spacing radius: 6.20 nm; permittivity: 10
Coulomb energy at that radius: 23.21 meV
Its change over one layer, 0.252 nm: 0.91 meV
Resulting change of R: 0.55 %
Change of R if dF is 0.03 eV too high: -16.7 %
Neutral-state difference: 0.09595 eV
Ratio if it is used by mistake: 0.5565
Attempt rate: 1e+13 s^-1; time: 3600 s
Highest barrier for one hop at 300 K: 0.99 eV
Highest barrier for one hop at 1900 K: 6.24 eV
```
